CURRENT CONSERVATION AND TRANSMISSION IN MULTIBAND TUNNELLING

1. STATEMENT

Conventions. F(z) is a column of n envelope functions, a prime means d/dz, kz = −i d/dz, and † is the conjugate transpose. The in-plane wave vector k∥ is conserved and enters the matrices as a number. In a structure layered along z the Hamiltonian is taken as

H F = kz(H2 kz F + N F) + N† kz F + H0 F,  H1 = N + N†,

with H2 and H0 Hermitian. Band edges and homogeneous strain terms are part of H0. In a uniform layer this becomes H = H2 kz² + H1 kz + H0.

Premises.
(P1) The matrices are constant in each layer and may jump at interfaces. No delta-function term sits at an interface.
(P2) Either H2 is invertible everywhere, or H2 = 0 and N = H1/2 is the same invertible matrix in all layers.
(P3) The two outer layers (leads) are uniform and semi-infinite. At the real energy E the roots kz in each lead are distinct, and every real root has a non-zero group velocity.

Results.
(R1) With Φ = H2 kz F + N F, both F and Φ are continuous at interfaces. The flux
j = (F†Φ + Φ†F)/ħ = Re[F†(2 H2 kz + H1)F]/ħ
is independent of z in a stationary state.
(R2) In a uniform layer the roots kz at energy E are real or come in pairs kz, kz*. Two waves with roots a and b have a flux cross term only if b = a*.
(R3) For a wave incident in channel i, with column vectors normalised to F†F = 1,
Σj (|vj|/|vi|)(|tji|² + |rji|²) = 1,
where t is summed over the outgoing propagating channels of the far lead, r over those of the near lead, and v is the group velocity.
(R4) At k∥ = 0, under the symmetry premise of section 5, heavy holes exchange no flux with electrons, light holes or split-off holes.
(R5) At k∥ = 0, in the two-band model of section 6, an interface between an electron-like side A and a light-hole-like side B transmits
T = 4x/(1 + x)²,  x = |kA mB(E)/(kB mA(E))|.

2. PROOF OF R1

From iħ ∂F/∂t = HF,

∂(F†F)/∂t = [F†HF − (HF)†F]/(iħ).

In terms of Φ, HF = −iΦ′ − iN†F′ + H0F. The H0 terms cancel because H0 is Hermitian, which leaves

F†HF − (HF)†F = −i[F†Φ′ + Φ†′F + F†N†F′ + F′†NF].

Since Φ = −iH2F′ + NF,

F′†Φ + Φ†F′ = −iF′†H2F′ + F′†NF + iF′†H2F′ + F†N†F′ = F′†NF + F†N†F′.

The bracket is therefore the derivative of F†Φ + Φ†F, and

∂(F†F)/∂t + j′ = 0,  j = (F†Φ + Φ†F)/ħ.

Inserting Φ gives F†Φ + Φ†F = 2 Re(F†H2 kz F) + F†(N + N†)F, which is the second form of j. In a stationary state F†F does not depend on time, so j′ = 0 inside each layer.

Interfaces, H2 invertible: a jump of F would put a delta function into F′ and hence into Φ, and the derivative of a delta function into Φ′. No other term of HF = EF could cancel it, so F is continuous. A jump of Φ would then put a delta function into Φ′ while all other terms stay bounded, so Φ is continuous.

Interfaces, H2 = 0: the equation reads −iH1F′ = (E − H0)F with a bounded right side, so F is continuous, and so is Φ = H1F/2.

Continuity of F and Φ makes j the same on both sides of an interface. This completes R1.

3. PROOF OF R2

Let H(k) = H2k² + H1k + H0 for complex k. Because the three matrices are Hermitian, H(k)† = H(k*). Hence det[H(k) − E] = 0 implies det[H(k*) − E] = 0, which is the pairing of roots.

Let H(a)Fa = E Fa and H(b)Fb = E Fb. Multiplying the second equation by Fa† from the left, and the conjugate transpose of the first by Fb from the right, gives

Fa†H(b)Fb = E Fa†Fb = Fa†H(a*)Fb.

The difference is

(b − a*) Fa†[H2(a* + b) + H1]Fb = 0.

For the waves Fa exp(iaz) and Fb exp(ibz), the cross term (Fa†Φb + Φa†Fb)/ħ equals Fa†[H2(a* + b) + H1]Fb exp[i(b − a*)z]/ħ. It vanishes unless b = a*.

Two consequences follow. A single wave with complex a has b = a ≠ a* and carries no flux. Inside a barrier where all roots are complex, the flux comes from products of partners a and a*, one growing and one decaying.

4. PROOF OF R3

For a real root, differentiate [H(k) − E(k)]F = 0 with respect to k and multiply by F† from the left. The term with dF/dk drops out because F†[H(k) − E] = 0. With F†F = 1,

F†(2H2k + H1)F = dE/dk = ħv.

A normalised propagating wave of amplitude c thus carries the flux v|c|². Its direction of travel is set by the sign of v, not of k.

Let the wave arrive from the left with unit amplitude, so vi > 0. The left lead also holds reflected waves with v < 0 and evanescent waves that decay towards z → −∞. The right lead holds transmitted waves with v > 0 and evanescent waves that decay towards z → +∞. Evanescent waves of one lead have imaginary parts of k of equal sign, so no two of them are partners a and a*. By R2 all cross terms vanish, and

j(left) = vi − Σj |vj||rji|²,  j(right) = Σj |vj||tji|².

R1 equates the two. Division by vi gives R3.

5. PROOF OF R4

Symmetry premise at k∥ = 0: among the zone-centre orbitals S, X, Y, Z, the terms in kz and the strain terms are diagonal, with equal entries for X and Y, apart from a coupling of S to Z. The spin–orbit term is proportional to L·σ.

All these terms conserve Jz, the total angular momentum along z. The heavy-hole state (X + iY)↑/√2 has Jz = +3/2. The states S↑, Z↑ and u = (X + iY)↓/√2 have Jz = +1/2, and light and split-off holes are combinations of the last two. Replacing X + iY by X − iY and reversing the spin turns these into the corresponding states with opposite Jz. No other state has Jz = ±3/2, so H2, N and H0 are block diagonal in every layer. The wave equation and the continuity of F and Φ then separate into blocks. A wave incident in one block leaves zero amplitude in the others, which is R4.

6. PROOF OF R5

Take the electron component f and the light-hole component g, leave out the split-off state, set H2 = 0, and let the coupling P > 0 be the same on both sides:

Ec f + P kz g = E f,  P kz f + Ev g = E g.

The second equation gives g = P kz f/(E − Ev). For a plane wave the first then yields P²k² = (E − Ec)(E − Ev). Define

m(E) = ħ²(E − Ev)/(2P²).

The flux is j = F†H1F/ħ = (2P/ħ)Re(f*g) = ħk|f|²/m(E). By R1, f and g are continuous, so f and f′/m(E) are continuous.

On side A let E > Ec > Ev, so mA > 0 and the incident wave has kA > 0. On side B let E < Ev < Ec, so mB < 0. The transmitted wave must carry flux to the right, which requires kB < 0. The ratio x = kA mB/(kB mA) is therefore positive. With f = exp(ikA z) + r exp(−ikA z) on A and f = t exp(ikB z) on B,

1 + r = t,  x(1 − r) = t.

Hence r = (x − 1)/(x + 1) and t = 2x/(1 + x). Here t is the ratio of f components, so the flux ratio is T = (kB/mB)t²/(kA/mA) = t²/x = 4x/(1 + x)². Also r² + T = 1, in agreement with R3.

7. ILLUSTRATION: MODEL Si/SiGe HOLE RESONANT TUNNELLING DIODE

The device has SiGe leads, two Si barriers of width b = 2 nm and a SiGe well of width w, at zero bias and k∥ = 0. Hole energies are counted positive into the valence band, so the hole Hamiltonian is minus the complex conjugate of the electron one. It has the form of section 1, and R1 to R4 apply.

Heavy holes obey −αf″ + Vf = Ef. In the basis (u, Z↑) the light-hole/split-off block is −DF″ + UF = EF, with D = diag(α, β) and

U = V + (Δ/3)[[2, √2], [√2, 1]] + δ[[0, 0], [0, 1]].

The Δ term is Δ times the projector on the J = 1/2 state (√2 u + Z↑)/√3.

Parameters. The spin–orbit splitting of Si is Δ = 0.044 eV (compiled value, Ioffe Institute NSM archive, 300 K). The rest is assumed: α = 3.5 and β = 6 in units of ħ²/2m0 (m0 the free-electron mass) in all layers; Δ = 0.1 eV and strain shift δ = 0.06 eV in SiGe; δ = 0 in Si; V = 0 in SiGe and V = 0.2 eV in Si. The hole energy is E = 0.15 eV. The results are those of this model.

Heavy-hole resonance. Let k = √(E/α) in SiGe and κ = √((V − E)/α) in Si. Carrying f and f′ from the right face of one barrier back to the left face gives

1 + rb = tb[cosh κb − i(k/κ) sinh κb],
1 − rb = tb[cosh κb + i(κ/k) sinh κb].

The sum and the difference are

2 = tb[2 cosh κb + i(κ/k − k/κ) sinh κb],
2rb = −i tb(k/κ + κ/k) sinh κb.

Hence arg rb = −π/2 + arctan[(k² − κ²) tanh(κb)/(2kκ)]. The barrier is mirror symmetric, so a wave inside the well meets the same rb. Summing the repeated reflections,

t = tb² exp(ikw)/[1 − rb² exp(2ikw)].

By R3, |tb|² = 1 − |rb|². If rb² exp(2ikw) is real and positive, then |t| = (1 − |rb|²)/(1 − |rb|²) = 1. This holds for kw = νπ − arg rb with integer ν. For ν = 1,

w = {3π/2 − arctan[(k² − κ²) tanh(κb)/(2kκ)]}/k = 4.02 nm.

One barrier alone transmits |tb|² = 0.237. The complete structure transmits 1.00000.

Light-hole/split-off block at the same E and w. With G = DF′, which is iΦ, the state Y = (F, G) is continuous and obeys

F′ = D⁻¹G,  G′ = (U − E)F,

or Y′ = AY with a constant matrix A in each layer. The structure is crossed by

M = exp(A_Si b) exp(A_SiGe w) exp(A_Si b).

In the leads, det(Dk² + U − E) = 0 has two positive roots k². Channel 1, on the lower (light-hole) branch, has k1 = 0.875 nm⁻¹. Channel 2, on the upper (split-off) branch, has k2 = 0.327 nm⁻¹. Their unit vectors cj satisfy (Dkj² + U − E)cj = 0, and their velocities are vj = 2kj cj†Dcj/ħ.

Let the columns of C be the forward waves (cj, ikjDcj), followed by the backward waves (cj, −ikjDcj). Then Q = C⁻¹MC connects the amplitudes at the left face of the structure with those at its right face. Write Q in 2 × 2 blocks, with f for forward and b for backward. No backward wave enters from the right, so

r = −Qbb⁻¹Qbf,  t = Qff + Qfb r.

Weighted with |vj|/|vi|, the squared amplitudes are:

Incident channel | t into 1 | t into 2 | r into 1 | r into 2 | sum
1 | 0.0329 | 1.35 × 10⁻⁴ | 0.903 | 0.0636 | 1.00000
2 | 1.35 × 10⁻⁴ | 0.0148 | 0.0636 | 0.921 | 1.00000

Each row adds up to 1, as R3 requires. By R4 no heavy-hole column is needed: at k∥ = 0 the heavy hole crosses its resonance without feeding channels 1 and 2, and these two exchange flux only with each other.